Skin depth of silicon and eddy loss in interface spin resonance

**1. Result**

At 9.5 GHz, silicon of resistivity ρ = 1 ohm cm has the skin depth

δ = √(2ρ/(ωμ₀)) ≈ 0.52 mm,

close to the thickness d = 0.5 mm of a typical wafer. The first correction, from displacement current, lengthens the decay to

δ(1 + s/2), s = ωερ = 0.062,

or about 0.53 mm.

This matters for spin resonance of defects at the Si/SiO₂ interface, but not because the silicon hides them. They sit at the surface, where the microwave magnetic field has its full value. What the wafer does is absorb microwave power through eddy currents. For a thin wafer with field amplitude H₁ along both faces, the power lost per unit face area is R H₁², with

R = [ω²μ₀²d³/(24ρ)] · [1 + (2/5)su² − (17/420)u⁴(1 − 3s²) + …], u = d/δ.

The leading loss falls as 1/ρ. In the example below, going from 1 to 100 ohm cm at fixed microwave power raises the unsaturated signal 3.3 times.

SI and engineering units are used. Fields vary as exp(iωt), and amplitudes are peak values. The silicon is nonmagnetic and ohmic, with relative permittivity 11.7 and ε = 11.7 ε₀.

**2. The field equation and the skin depth**

Let z run through the wafer, with H along x and E along y. Write Σ = σ + iωε, where σ = 1/ρ. The x component of curl E = −iωμ₀H and the y component of curl H = ΣE are

E′ = iωμ₀H, H′ = ΣE.

Differentiating the second equation and inserting the first gives

H″ = γ²H, γ² = iωμ₀Σ = iωμ₀σ(1 + is).

The number s = ωε/σ is the ratio of displacement to conduction current. If s is dropped, then since √i = (1 + i)/√2,

γ = (1 + i)√(ωμ₀σ/2) = (1 + i)/δ.

In a thick body H falls as exp(−z/δ). With ω = 5.969×10¹⁰ rad/s, ωμ₀ = 7.50×10⁴ ohm/m. Since 1 ohm cm is 0.01 ohm m,

δ = √(0.02/(7.50×10⁴)) m = 5.16×10⁻⁴ m.

To keep s, put γ = α + iβ. The real part and the modulus of γ² give

α² − β² = −ωμ₀σs,
α² + β² = ωμ₀σ√(1 + s²).

Half their sum is α² = [√(1 + s²) − s]/δ², because ωμ₀σ/2 = 1/δ². The product of √(1 + s²) − s and √(1 + s²) + s is 1, so the decay length is

1/α = δ√(√(1 + s²) + s).

**Small s.** Here √(1 + s²) + s = 1 + s + s²/2 + …, and the outer root gives

1/α = δ(1 + s/2 + s²/8 + …).

At 1 ohm cm the bracket is 1.031 and the length 0.533 mm. The correction is positive because the displacement current leads the conduction current by a quarter period. This adds a negative real part to γ², and a purely negative γ² would describe a wave that propagates without decay.

**Large s.** Now √(1 + s²) = s + 1/(2s) + …, so

1/α = δ√(2s + 1/(2s) + …) = δ√(2s)[1 + 1/(8s²) + …].

Since δ² = 2ρ/(ωμ₀), the leading term is δ√(2s) = 2ρ√(ε/μ₀), which no longer depends on frequency. At 100 ohm cm, s = 6.18 and δ = 5.16 mm, but the decay length is 18.2 mm. The good-conductor formula has failed there by a factor of 3.5. The two regimes meet at s = 1, near 16 ohm cm.

**3. The wafer does not hide its interfaces**

Place the wafer at −d/2 < z < d/2 in a cavity, in a plane where the electric field of the empty cavity vanishes. By symmetry H is then even in z and E is odd. With H = H₁ on both faces,

H(z) = H₁ cosh(γz)/cosh(γd/2).

Both interfaces see H₁. At 1 ohm cm even the midplane is barely shielded. To show this, use

(γd/2)² = (u²/2)(i − s).

Expanding cosh w = 1 + w²/2 + w⁴/24 + … and keeping terms in su² and u⁴,

Re cosh(γd/2) ≈ 1 − su²/4 − u⁴/96,
Im cosh(γd/2) ≈ u²/4.

The modulus is the real part plus half the square of the imaginary part, to this order. Half of (u²/4)² is u⁴/32, and u⁴/32 − u⁴/96 = u⁴/48. Hence

|H(0)|/H₁ ≈ 1 + su²/4 − u⁴/48.

At 1 ohm cm, u = 0.968, so the two corrections are +0.014 and −0.018, and the midplane field is 0.996 H₁. The leading field of the eddy currents is a quarter period out of phase with H₁, so it changes the magnitude only at second order. For comparison, with displacement current left out, a wave entering a thick body from one side has fallen to exp(−0.968) = 0.38 at the depth of 0.5 mm. That factor does not describe a wafer bathed from both sides.

**4. The loss**

From H′ = ΣE, the electric field at the upper face is

E(d/2) = H₁(γ/Σ) tanh(γd/2).

The mean energy flow along z is −½Re(EH*), because y × x = −z. At the upper face the inward flow is therefore +½Re(EH*). At the lower face both E and the inward direction change sign, so the inward flow is the same. The sum, divided by H₁², is

R = Re[(γ/Σ) tanh(γd/2)].

R has the unit ohm.

**Thin wafer.** Put h = d/2 and use

tanh w = w − w³/3 + 2w⁵/15 − 17w⁷/315 + …

Replacing γ² by iωμ₀Σ throughout gives

(γ/Σ) tanh(γh) = iωμ₀h + ω²μ₀²Σh³/3 − (2i/15)ω³μ₀³Σ²h⁵ − (17/315)ω⁴μ₀⁴Σ³h⁷ + …

The first term is imaginary: it stores energy and dissipates none. The second has the real part

R_thin = ω²μ₀²σh³/3 = ω²μ₀²d³/(24ρ).

This can be read directly. Faraday's law with uniform H gives |E| = ωμ₀H₁|z|, and the mean heat is (σ/2)∫|E|²dz = (σ/2)ω²μ₀²H₁²d³/12.

For the third term, Im Σ² = 2σωε, so the real part is (4/15)ω³μ₀³h⁵σωε. Divided by R_thin this is (4/5)ω²μ₀εh². With ω²μ₀ε = 2s/δ² and h² = u²δ²/4 it becomes (2/5)su².

For the fourth term, Re Σ³ = σ³(1 − 3s²). Divided by R_thin the term is −(17/105)ω²μ₀²σ²h⁴(1 − 3s²). With ωμ₀σ = 2/δ² and h⁴ = u⁴δ⁴/16 it becomes −(17/420)u⁴(1 − 3s²). This completes the expansion in section 1.

The two corrections have different origins. The first equals ω²μ₀εd²/5 and does not contain ρ: it is the phase of the wave in the dielectric, and it raises the loss by 2.3% at this thickness and frequency. The second, for small s, is the back-action of the eddy currents, and it lowers the loss. At 1 ohm cm it is −3.5%. Together they give −1.2%, so the thin law is good here partly because the two have opposite signs and cancel in part. In numbers, R_thin = 2.93 ohm and the full R = 2.89 ohm. At 100 ohm cm the thin law gives 0.0293 ohm, and the 2.3% correction brings it to the full value of 0.0300 ohm.

**Thick wafer.** Drop s, which is small for low resistivity. With γ = (1 + i)/δ,

tanh((1 + i)u/2) = (sinh u + i sin u)/(cosh u + cos u).

Multiplying by (1 + i)ρ/δ and taking the real part,

R = (ρ/δ)F(u), F(u) = (sinh u − sin u)/(cosh u + cos u).

For large u, divide numerator and denominator by e^u/2 and expand:

F = 1 − 2e^(−u)(sin u + cos u) + …

The leading loss is R = ρ/δ = √(ωμ₀ρ/2), which now falls with falling resistivity. At 0.01 ohm cm, δ = 0.052 mm and u is near 10. The correction is of order 10⁻⁴, and R = 1.94 ohm.

**The maximum between.** At fixed d, use ρ = ωμ₀δ²/2 to write

R = (ωμ₀d/2) F(u)/u.

F/u starts as u²/6 and ends as 1/u, so it has a maximum. Numerically this lies at u = 2.25, or ρ = 0.185 ohm cm for this wafer. A skin depth equal to the thickness thus marks a place on the weakly conducting side of the loss peak, not the peak itself.

Could very heavy doping serve as well as high resistivity? Setting √(ωμ₀ρ/2) equal to 0.0300 ohm gives ρ = 2(0.0300)²/(7.50×10⁴) ohm m, or 2.4×10⁻⁶ ohm cm. That is the range of good metals. Heavily doped silicon stays roughly a hundred times or more above it.

**5. From loss to signal**

Take a rectangular TE₁₀₂ cavity of width a = 22.9 mm, height b = 10.2 mm and length L = 43.5 mm. With kx = π/a and kz = 2π/L, its field is

E_y = E₀ sin(kx x) sin(kz z),

where z is now measured from an end wall. The wafer lies at z = L/2, where E_y = 0. Faraday's law gives the magnetic amplitude at the centre, H₁ = kzE₀/(ωμ₀). The mean electric energy is (ε₀/4)E₀²(V/4), since each sin² averages to 1/2. At resonance the magnetic energy is equal to it, so

W = ε₀E₀²V/8 = μ₀H₁²V(k/kz)²/8, k = ω/c,

where E₀ = ωμ₀H₁/kz and ε₀μ₀ω² = k² were used. With V = 10.17 cm³ and (k/kz)² = 1.904,

ωW/H₁² = 7.50×10⁴ × 1.017×10⁻⁵ × 1.904/8 = 0.182 ohm m².

A quality factor is ω times stored energy over lost power. A wafer strip of face area A contributes Qs = ωW/(RAH₁²), and losses add:

1/Q = 1/Q₀ + 1/Qs.

This is first-order perturbation theory: the wafer is taken not to change the cavity field outside it. A direct solution for the complex resonance frequency, with a 0.5 mm slab filling the cavity cross-section, agreed with the perturbative Qs within 5% at 0.01, 0.1, 1, 10 and 100 ohm cm. In that comparison the effective area is ab/2, because H₁² varies as sin²(kx x) across the slab.

Spin absorption adds a small amount q to 1/Q. The cavity reflects the amplitude fraction (β − 1)/(β + 1), where β is proportional to Q. At critical coupling, β = 1, a change dβ alters this fraction by dβ/2. Since dQ/Q = −Qq, the signal is Qq/2 times the incident amplitude. At fixed incident power, with coupling reset for each wafer, no saturation and the same q, the signal is therefore proportional to Q. The fraction kept is

Q/Q₀ = 1/(1 + Q₀/Qs).

**6. Worked example**

Let the strip measure 3 mm along x (the direction of H) and 10 mm along y (the direction of E), so A = 3×10⁻⁵ m², and let Q₀ = 5000. At 1 ohm cm,

Qs = 0.1816/(2.894 × 3×10⁻⁵) ≈ 2090,
Q/Q₀ = 1/(1 + 5000/2090) ≈ 0.295.

The same steps at fixed thickness, area and Q₀ give:

ρ (ohm cm) | R (ohm) | Qs | Q/Q₀
0.01 | 1.94 | 3120 | 0.38
0.185 | 7.91 | 765 | 0.13
1 | 2.89 | 2090 | 0.29
10 | 0.300 | 20 200 | 0.80
100 | 0.030 | 202 000 | 0.98

The 1 ohm cm strip costs about 70% of the signal, the 100 ohm cm strip about 2%. Beyond 100 ohm cm there is little left to gain, because the cavity's own loss dominates. In this slab estimate the 0.01 ohm cm strip keeps somewhat more signal than the 1 ohm cm strip, because the loss falls on both sides of its maximum and the two lie on opposite sides. In a real strip this narrow, field crowding at the edges raises both the loss and the field at the interfaces, and the order of the two stays the same (section 7). In either estimate the 0.01 ohm cm strip stays far below the high-resistivity ones.

A thicker wafer does not make up for the lost signal. At 10¹² defects per cm², the two faces carry 6×10¹¹ spins, a number set by area and not by thickness. A larger area adds spins but also loss. In this estimate the signal is proportional to A/(1 + Q₀/Qs), and Q₀/Qs is itself proportional to A. At 1 ohm cm, enlarging the strip can therefore raise the signal by a factor of at most 1 + Qs/Q₀ = 1.42.

If saturation requires H₁ to be held fixed instead of power, the incident power must vary as 1/Q. The signal, Q times the square root of power, then varies as √Q, and the advantage of 100 over 1 ohm cm falls from 3.3 to about 1.8.

**7. The real case and the limits of the estimate**

The parameters are rough typical values for room-temperature measurements near 9.5 GHz on oxidized silicon. A defect density of 10¹² per cm² suits an oxide whose dangling bonds have not been passivated by hydrogen; passivated interfaces have far fewer. Large production wafers are thicker, near 0.8 mm, and by the d³ law a 100 ohm cm wafer of that thickness loses about four times as much as one of 0.5 mm. At 1 ohm cm and above, thinning the substrate therefore helps as well.

One assumption that is easily broken is exact placement at the electric node. If a thin wafer is displaced by z₀, its electric field is proportional to z + z₀. The integral of the square changes from d³/12 to d³/12 + dz₀², so the loss grows by

1 + 12z₀²/d².

For z₀ = 0.1 mm this is 1.48. The full-width cavity solution gives 1.46 at 1 ohm cm and 1.45 at 100 ohm cm. These full-width factors do not carry over to a narrow strip, where the net current driven by the added uniform field meets the strip's own inductance. For a 3 mm strip that spans the cavity height and touches both walls, the factor is about 1.12 at 1 ohm cm, so Q/Q₀ falls only from 0.29 to about 0.27; at 100 ohm cm it is about 1.6. In a strip that stops short of the walls, charge also collects at the ends and changes the factor again; that case is not computed here.

Other effects at room temperature matter little for the 1 ohm cm strip, but some of them matter at lower or higher resistivity:

- Carrier inertia replaces σ by σ/(1 + iωτ). Here τ is the mobility times the effective mass divided by the elementary charge. For a mobility of 1300 cm²/Vs and an effective mass of 0.26 electron masses, ωτ = 0.0115. To first order this reduces s to s − ωτ, and the decay length goes from 0.533 to 0.530 mm.
- The depletion layer under the oxide is at most about 0.43 µm wide for the corresponding 4.8×10¹⁵ donors per cm³. Removing it from both faces changes d³ by about 0.5%. At 100 ohm cm the layer can reach about 3.4 µm, and the change is about 4%.
- Charge in the oxide can instead draw a conducting layer of carriers to the surface, where the eddy field is strongest. A sheet conductance G on each face adds G(ωμ₀d/2)² to the R of a thin wafer. For 10¹² carriers per cm² with a mobility of 700 cm²/Vs this is 0.039 ohm, more than the bulk loss at 100 ohm cm, and Q/Q₀ there falls from 0.98 to about 0.95.
- The slab model ignores the edges of the strip. For strong shielding the field must bend around them and crowds there. For a long strip of this cross-section, this raises the loss by about half at 0.01 ohm cm and by about 17% at 0.185 ohm cm, but by less than 1% at 1 ohm cm. The 0.01 ohm cm entry for Q/Q₀ then drops from 0.38 to about 0.29, level with 1 ohm cm. But the crowded field also acts on the spins: its mean square over the two oxidized faces rises by about 35%, and q rises with it. The signal, proportional to qQ, therefore stays near 0.39 on the scale of the table, against 0.29 at 1 ohm cm.

Low temperature can remove the preference for high resistivity over moderate doping. At 20 K, and with no compensating acceptors, donors bound by 45 meV release a fraction of only 1.5×10⁻⁵ of their electrons. With an assumed mobility of 10⁴ cm²/Vs, the nominal 1 ohm cm wafer then has a resistivity near 9×10³ ohm cm, and its eddy loss is negligible. This leaves out conduction by hopping between donors. The case made here for 100 over 1 ohm cm holds for measurements warm enough that the dopants are ionized. Silicon doped beyond the metal-insulator transition, at a few times 10¹⁸ donors per cm³ for phosphorus, does not freeze out and stays conducting. A 0.01 ohm cm wafer doped with phosphorus has about 4×10¹⁸ donors per cm³ and lies close to this transition. One doped with arsenic, whose transition comes at a higher density, lies below it. The slab-model values are in the numerical output.

Computed results

```
frequency = 9.5 GHz, omega = 5.9690e+10 rad/s
mu0 = 1.2566e-06 H/m, relative permittivity = 11.7
wafer thickness d = 0.50 mm
skin depth at 1 ohm cm = 0.516 mm
d/delta at 1 ohm cm = 0.968
displacement/conduction current = 0.0618
decay length with displacement = 0.533 mm
one-sided field factor exp(-d/delta) = 0.380
two-sided midplane field / H1 = 0.996
thin-law loss / full loss, 1 ohm cm = 1.013
greatest loss: d/delta = 2.254, rho = 0.185 ohm cm
metallic rho matching loss of 100 ohm cm = 2.40e-06 ohm cm
cavity a, b, L = 22.9, 10.2, 43.5 mm
cavity volume = 10.17 cm3, (k/kz)^2 = 1.904
omega W/H1^2 = 0.1816 ohm m2
strip = 3 x 10 mm, Q0 = 5000
spins on two faces at 1e12 per cm2 = 6.0e+11
rho (ohm cm), skin depth (mm), decay length (mm), R (ohm), Qs, Q, Q/Q0:
    0.010   0.052   0.052   1.9375      3123   1923 0.385
    0.100   0.163   0.164   6.7059       902    764 0.153
    0.185   0.222   0.223   7.9116       765    663 0.133
    1.000   0.516   0.533   2.8941      2091   1474 0.295
   10.000   1.633   2.187   0.2998     20183   4007 0.801
  100.000   5.164  18.218   0.0300    201756   4879 0.976
signal ratio, 100 to 1 ohm cm = 3.31
offset from node = 0.1 mm, thin-law factor = 1.48
  full-width cavity loss factor, 1 ohm cm = 1.46
  full-width cavity loss factor, 100 ohm cm = 1.45
mobility = 1300 cm2/Vs, donors = 4.80e+15 cm^-3
carrier inertia omega tau = 0.0115
decay length with displacement and inertia = 0.530 mm
maximum depletion width at 300 K = 0.43 um
20 K: free carriers/donors = 1.5e-05
20 K: rho at mobility 10000 cm2/Vs = 8.6e+03 ohm cm
```
